# Apparent activation energy of nonadiabatic small-polaron mobility

## Problem

In some wide-gap oxides a hole distorts the lattice around it and becomes trapped in its own distortion. It then moves by thermally activated hops between neighbouring sites. Suppose that its mobility $\mu$ has been measured at several temperatures near 300 K, and that the hopping barrier is read from the slope of $\ln\mu$ against $1/kT$, as if $\mu=A\,e^{-E/kT}$ with constant $A$.

Assume the following:

- The sites are equivalent, a distance $a$ apart along a chain parallel to the field (or on a simple cubic lattice), and nearly all empty.
- The lattice is harmonic and classical, and it relaxes fully between hops.
- The electronic coupling $J$ between neighbouring sites is weak, so that the hop rate is of order $J^2$ (the nonadiabatic limit).
- The field is low, and $J$, $a$ and the barrier $E_a$ do not depend on temperature.

(a) Derive $\mu(T)$, including its prefactor.
(b) In which direction, and by how much at 300 K, does the plain Arrhenius slope miss $E_a$?
(c) What changes for a fit over a finite range, and how can the fit be repaired?

For numbers take $E_a=250$ meV, $a=0.30$ nm and $J=10$ meV.

## Hints

1. Describe the lattice by one coordinate $q$, with a parabola for each carrier position. The carrier can change site, with energy conserved, where the parabolas cross.
2. The golden rule needs the probability density of a zero energy gap. The gap is linear in $q$, and $q$ has a Gaussian thermal distribution.
3. A field makes forward and backward hops unequal. Expand their difference to first order in the field.
4. Use $\beta=1/kT$ as the variable, and differentiate the whole of $\ln\mu$.

## Solution

### (a) The mobility

**Energy gap.** With the carrier on site 1 or site 2, the lattice energies are

$$U_1=\tfrac12Kq^2,\qquad U_2=\tfrac12K(q-d)^2 .$$

The gap at fixed $q$ is

$$\Delta=U_2-U_1=\tfrac12Kd^2-Kd\,q=\lambda-Kd\,q,\qquad \lambda=\tfrac12Kd^2 .$$

Here $\lambda$ is the reorganization energy. The gap vanishes at $q=d/2$, where $U_1=Kd^2/8=\lambda/4$. The barrier is therefore $E_a=\lambda/4$, and the example has $\lambda=1.00$ eV.

**Hop rate.** Before the hop the carrier is on site 1, so $\langle q\rangle=0$ and, by equipartition, $\langle q^2\rangle=kT/K$. The gap is Gaussian with mean $\lambda$ and variance $K^2d^2\,kT/K=Kd^2kT=2\lambda kT$. The golden rule, averaged over this distribution, gives

$$W=\frac{2\pi}{\hbar}J^2\langle\delta(\Delta)\rangle
=\frac{2\pi}{\hbar}J^2\,\frac{e^{-\lambda^2/(4\lambda kT)}}{\sqrt{4\pi\lambda kT}}
=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{\lambda kT}}\;e^{-\lambda/4kT}.$$

The factor $T^{-1/2}$ has a direct meaning. A hotter lattice spreads the gap over a wider range, which lowers the peak of its distribution. The density at zero gap, far out in the tail, still grows on heating, because the exponential outweighs this factor.

**Drift.** A field $F$ lowers the final site of a forward hop by $b=eFa$ and raises that of a backward hop by the same amount. The mean gaps become $\lambda\mp b$, with unchanged variance. Since $(\lambda\mp b)^2=\lambda^2\mp2\lambda b+b^2$,

$$W_\pm=W\,e^{\pm b/2kT}\,e^{-b^2/4\lambda kT}.$$

The drift velocity is

$$v=a(W_+-W_-)=2aW\,e^{-b^2/4\lambda kT}\sinh\frac{b}{2kT}.$$

To first order in $b$ this is $aWb/kT=ea^2WF/kT$. Dividing by $F$ and inserting $\lambda=4E_a$ gives

$$\mu=\frac{ea^2}{kT}\,\frac{J^2}{\hbar}\sqrt{\frac{\pi}{4E_akT}}\;e^{-E_a/kT}\;\propto\;T^{-3/2}e^{-E_a/kT}.$$

This prefactor holds for a chain along the field or a simple cubic lattice. On a cubic lattice with $z$ nearest neighbours it is multiplied by $z/6$, which is $4/3$ for bcc and 2 for fcc; the temperature dependence is unchanged. One power of $1/T$ comes from the drift, because a given bias matters less when $kT$ is larger. The remaining half power comes from the hop rate.

At 300 K, $kT=25.85$ meV and the rate is $W=1.057\times10^8$ s$^{-1}$. Hence

$$\mu=\frac{(3.0\times10^{-8}\,\text{cm})^2(1.057\times10^8\,\text{s}^{-1})}{0.02585\,\text{V}}=3.68\times10^{-6}\ \text{cm}^2/\text{Vs}.$$

### (b) The slope

With $C$ collecting everything independent of temperature,

$$\ln\mu=C+\tfrac32\ln\beta-\beta E_a .$$

A plain Arrhenius law has $\ln\mu=\ln A-\beta E$, so its energy is minus the slope:

$$E_{\rm app}=-\frac{d\ln\mu}{d\beta}=E_a-\frac{3}{2\beta}=E_a-\tfrac32kT .$$

The plain slope is too small. On heating, the exponential rises while the prefactor falls, and the fit assigns the weakened rise to a lower barrier. At 300 K the shortfall is

$$\tfrac32\times25.85\ \text{meV}=38.8\ \text{meV}\approx39\ \text{meV},$$

so the fit reports 211 meV instead of 250 meV, an error of 16% of $E_a$. The shortfall in meV does not depend on $E_a$, $J$ or $a$; the relative error is larger for smaller barriers.

**A check from quantum levels.** The same mobility can be found without the Gaussian gap. Take a quantum oscillator with a soft phonon of 5 meV, diagonalize its displaced Hamiltonian, and sum the thermally weighted overlaps for forward and backward hops. The drift velocity then gives $3.72\times10^{-6}$ cm$^2$/Vs, 1% above the classical value, and a shortfall of 39.5 meV. The slope of the hop rate alone, which is that of the diffusion coefficient $D=a^2W$, falls short by 13.6 meV, close to the expected $\tfrac12kT=12.9$ meV. The excess of 0.6 to 0.7 meV in both shortfalls comes mainly from the finite phonon energy, treated in Variation 2. This check keeps the rate at order $J^2$, so it tests the golden-rule result only. For so soft a phonon $J=10$ meV is not weak coupling: the exponent $g$ of Variation 1 is then 0.69, the interpolated rate is about half the golden-rule rate, and the shortfall is about 32 meV.

### (c) A finite range, and the repair

For points $(\beta_i,y_i)$ with $y_i=\ln\mu_i$, the least-squares slope is

$$s[y]=\frac{\sum_i(\beta_i-\bar\beta)\,y_i}{\sum_i(\beta_i-\bar\beta)^2}.$$

It is linear in $y$. It gives zero for a constant and 1 for $y=\beta$, so

$$E_{\rm fit}=-s[\ln\mu]=E_a-\tfrac32\,s[\ln\beta]\equiv E_a-\tfrac32kT_{\rm eff}.$$

To see where $T_{\rm eff}$ lies, write the slope as a sum over pairs:

$$s[y]=\frac{\sum_{i<j}(\beta_i-\beta_j)^2\,\dfrac{y_i-y_j}{\beta_i-\beta_j}}{\sum_{i<j}(\beta_i-\beta_j)^2}.$$

This is an average of chord slopes with positive weights. By the mean value theorem, each chord of $\ln\beta$ has slope $1/\beta^*=kT^*$ with $T^*$ between the two temperatures. Thus $T_{\rm eff}$ lies inside the measured range.

For eleven equally spaced temperatures from 250 to 350 K, $T_{\rm eff}=295$ K and $\tfrac32kT_{\rm eff}=38.1$ meV. From 300 to 500 K, a plausible range for a power device, $T_{\rm eff}=384$ K and the shortfall grows to 49.6 meV.

The repair is to fit $\ln(\mu T^{3/2})$ against $1/kT$. Since $\ln T^{3/2}=-\tfrac32\ln\beta+\text{const}$, this raises the reported energy by $\tfrac32kT_{\rm eff}$. For the soft-phonon mobilities between 250 and 350 K, the plain fit gives 211.2 meV and the repaired fit 249.3 meV.

The quality of the plain fit gives little warning: its largest residual in $\ln\mu$ is 0.012, or about 1% of the mobility. Over this range $\ln\beta$ is nearly a straight line in $\beta$, so the prefactor passes for a change of barrier. A wider range exposes the curvature: for the classical law the largest residual is 0.03 from 300 to 500 K and 0.11 from 150 to 400 K.

**Effect on extrapolation.** Let the plain law be the tangent at $T_0=1/k\beta_0$, and let $r=\beta/\beta_0=T_0/T$. Subtracting the true $\ln\mu$ from the tangent, the terms in $C$ and $E_a$ cancel:

$$\ln\frac{\mu_{\rm tan}}{\mu}=\tfrac32\left[\ln\beta_0+\frac{\beta-\beta_0}{\beta_0}-\ln\beta\right]=\tfrac32\,(r-1-\ln r)\ge0 .$$

The tangent overestimates the mobility on both sides of $T_0$. From 300 K to 500 K, $r=0.6$ and the ratio is 1.18, an error of 18%.

The tangent's intercept at $\beta=0$ is also wrong. It equals $C+\tfrac32\ln\beta_0-\tfrac32$, so the fitted $A$ is $e^{-3/2}=0.22$ times the true prefactor at $T_0$. Because the prefactor is proportional to $J^2$, a coupling deduced from $A$, with $a$ and $E_a$ in the prefactor held at their true values, would be too small by a factor $e^{-3/4}\approx0.47$.

## Variation 1: stronger electronic coupling

*How does the shortfall change when the carrier follows the lattice adiabatically?*

If nearly every arrival at the crossing leads to a hop, the rate is set by the lattice frequency: $W=(\omega/2\pi)e^{-E_a/kT}$. The factor $T^{-1/2}$ is gone, $\mu\propto T^{-1}e^{-E_a/kT}$, and the shortfall is $kT=25.9$ meV.

The two limits can be joined by a Landau–Zener interpolation. Let $P=1-e^{-g}$ be the probability of changing site in one passage through the crossing, with $g\propto J^2$. A carrier that fails to transfer at first may do so on a later passage. If $p$ is the chance of eventual success when the lattice returns with the carrier still on site 1, then $p=P[(1-P)+Pp]$, so $p=P/(1+P)$. The total probability is

$$\kappa=P+(1-P)\,p=\frac{2P}{1+P},\qquad W=\kappa\,\frac{\omega}{2\pi}\,e^{-E_a/kT}.$$

For small $g$, $\kappa\to2g$. Matching $g\omega/\pi$ to the golden-rule prefactor fixes

$$g=\frac{\pi^{3/2}J^2}{\hbar\omega\sqrt{\lambda kT}} .$$

Since $g\propto\beta^{1/2}$, the shortfall is $kT+\tfrac12kT\,(d\ln\kappa/d\ln g)$. The derivative falls from 1 at weak coupling to 0 at strong coupling.

With $\hbar\omega=44$ meV, $J=10$ meV gives $g=0.079$ and a shortfall of 37.4 meV, so in this interpolation, which uses a single average $g$ for all crossing speeds, the weak-coupling shortfall is 1.4 meV too large. Averaging $\kappa$ over the thermal crossing speeds gives 36.8 meV instead, a difference of 2.0 meV. The rate itself lies below the golden-rule value by 11% with a single $g$ and by 19% with the average over speeds. The exponent $g$ reaches 1 at $J=36$ meV. At $J=100$ meV the shortfall is 25.9 meV, the adiabatic value for a classical lattice.

These numbers hold $E_a$ fixed. Strong coupling also lowers the barrier. The lower adiabatic surface is

$$E_-=\frac{\lambda}{4}+\frac{\Delta^2}{4\lambda}-\frac12\sqrt{\Delta^2+4J^2}.$$

It has its top $\lambda/4-J$ at $\Delta=0$ and its minima $-J^2/\lambda$ where the square root equals $\lambda$. Their difference is $(\lambda-2J)^2/4\lambda$, which is 160 meV for $J=100$ meV. In the adiabatic limit the shortfall $kT$ is counted from this lower barrier. This variation treats the lattice as classical, which a 44 meV phonon at 300 K is not. The top of the lower surface has an imaginary frequency $\omega\sqrt{\lambda/2J-1}$, or 88 meV for $J=100$ meV, and semiclassical estimates of tunnelling and zero-point motion then raise the shortfall from 26 meV to roughly 50 to 65 meV.

## Variation 2: phonons that are not classical

*Replace the classical coordinate by an oscillator of energy $\hbar\omega=44$ meV. Does the $T^{3/2}$ repair still return $E_a$?*

A hop displaces the oscillator, so $J$ is multiplied by $e^{B}$ with $B=\sqrt S\,(b^\dagger-b)$ and $S=\lambda/\hbar\omega$. The golden rule in time form needs the thermal average $\langle e^{-B(t)}e^{B}\rangle$. For operators linear in $b$ and $b^\dagger$, this equals $\exp[\tfrac12\langle B(t)^2\rangle+\tfrac12\langle B^2\rangle-\langle B(t)B\rangle]$. With $n=\langle b^\dagger b\rangle$,

$$\langle B^2\rangle=-S(2n+1),\qquad \langle B(t)B\rangle=-S\left[(n+1)e^{-i\omega t}+n\,e^{i\omega t}\right].$$

Let $x=\hbar\omega/2kT$. Then $2n+1=\coth x$, and the bracket equals $\cos(\omega t+ix)/\sinh x$. The shift $t=\tau-i\hbar/2kT$ makes the cosine real. Using $\coth x-1/\sinh x=\tanh(x/2)$,

$$W=\frac{J^2}{\hbar^2}\,e^{-S\tanh(x/2)}\int d\tau\,\exp\left[-\frac{S(1-\cos\omega\tau)}{\sinh x}\right].$$

The integral runs over one period. This amounts to assuming that the sharp levels are broadened over one phonon spacing, as a wide enough spread of phonon frequencies would do (here a standard deviation of about 15%; at fixed $\lambda$ such a spread itself lowers the apparent energy found below by about 2 meV, while a spread of only 5% leaves recurrences that lower it by about 17 meV). For $S\gg\sinh x$ the integrand is a narrow Gaussian, and the integral is $\sqrt{2\pi\sinh x/(S\omega^2)}$. With $\mu=ea^2W/kT$,

$$\ln\mu=\text{const}+\ln\beta+\tfrac12\ln\sinh\frac{\beta\hbar\omega}{2}-S\tanh\frac{\beta\hbar\omega}{4}.$$

Differentiating, with $S\hbar\omega/4=E_a$,

$$E_{\rm app}=E_a\,\mathrm{sech}^2\frac{\hbar\omega}{4kT}-\frac{\hbar\omega}{4}\coth\frac{\hbar\omega}{2kT}-kT .$$

For $\hbar\omega\ll kT$ the three terms become $E_a-\tfrac12kT-kT$, the earlier result. For 44 meV at 300 K they are

$$209.7-15.9-25.9\approx168\ \text{meV}.$$

Diagonalization of the displaced oscillator also gives 168 meV. The total shortfall is 82 meV: 39 meV from the classical prefactor and 43 meV from quantum phonons. The mobility is 1.84 times its classical value, because quantum motion of the lattice lets the carrier change site below the classical crossing energy. This help matters more at low temperature, which flattens the plot.

The repair therefore does not return $E_a$. Between 250 and 350 K the plain fit gives 166 meV and the repaired fit 205 meV. Their difference is again 38.1 meV, since the step in part (c) used only the linearity of the fit. For this barrier at 300 K, quantum phonons add less than a tenth of $\tfrac32kT$ only if $\hbar\omega$ is below about 12.5 meV.

**Comparison with a real oxide.** The barrier, hop length and 44 meV phonon are illustrative values, chosen with self-trapped holes in $\beta$-Ga$_2$O$_3$ in mind. The coupling of 10 meV is not an established value for that material. It is weak for the 44 meV phonon ($g=0.079$), but $g\propto1/\hbar\omega$, and at 12.5 meV, where the lattice becomes nearly classical, $g=0.28$ and the interpolated shortfall is 4 meV below $\tfrac32kT$. With this $J$ the classical and weak-coupling assumptions hold together only roughly; a soft lattice needs a smaller $J$. With $J=10$ meV, the largest error sized here is that of the classical lattice, the 43 meV just found. If $J$ were as large as 100 meV, the barrier reduction of 90 meV found in Variation 1 would exceed it. A field of 1 MV/cm, which power devices can reach, gives $b=30$ meV per hop; in the soft-phonon model it raises the mobility by 5% and the shortfall to 42 meV. At $10^{18}$ holes per cm$^3$, and with one site per volume $a^3$, the site occupancy is about $3\times10^{-5}$, so blocking of occupied sites is negligible. The crystal also has inequivalent oxygen sites, hence several barriers, which this model leaves out. If conductivity is measured instead of mobility, the temperature dependence of the hole density adds its own slope and must be removed first.

The computed values are collected in the numerical output below.

## Numbers as computed

```
barrier Ea = 250.0 meV; reorganization energy = 1.00 eV
hop length = 0.30 nm; coupling J = 10.0 meV
phonon energy: example 44.0, test 5.0 meV
temperature = 300 K; kT = 25.85 meV
classical hop rate = 1.057e+08 1/s
classical mobility = 3.680e-06 cm^2/(V s)
mobility from diagonalization, soft = 3.716e-06 cm^2/(V s)
predicted shortfall 1.5 kT = 38.78 meV
predicted apparent energy = 211.22 meV
shortfall, diagonalization, soft = 39.48 meV
shortfall of diffusion slope, soft = 13.55 meV
Fits over 250-350 K, soft phonon:
  plain Arrhenius energy = 211.17 meV
  energy with T^1.5 factor = 249.26 meV
  effective temperature = 294.7 K
  1.5 k T_eff = 38.09 meV
  largest residual of ln(mobility), plain = 0.0124
Plain fit over 300-500 K, classical law:
  energy = 200.37 meV; shortfall = 49.63 meV
  effective temperature = 384.0 K
tangent/true prefactor: soft 0.2193, exp(-1.5) 0.2231
tangent/true mobility at 500 K = 1.181
Quantum phonons, example phonon energy:
  mobility = 6.764e-06 cm^2/(V s)
  mobility / classical mobility = 1.838
  apparent energy at 300 K = 167.76 meV
  closed-form energy = 167.93 meV
  total shortfall at 300 K = 82.24 meV
  part beyond 1.5 kT = 43.47 meV
  plain fit, 250-350 K = 166.45 meV
  fit with T^1.5, 250-350 K = 204.54 meV
phonon energy adding a tenth to 1.5 kT = 12.5 meV
Landau-Zener interpolation, 300 K, fixed barrier:
  crossing exponent at example J = 0.0787
  shortfall at example J = 37.40 meV
  shortfall at J = 100 meV: 25.87 meV
  J at which crossing exponent is 1 = 35.6 meV
Field of 1.00 MV/cm, bias per hop 30.0 meV:
  mobility / low-field mobility, soft = 1.047
  shortfall, soft = 42.02 meV
site occupancy at 1e+18 cm^-3 = 2.7e-05
```
